# Why an In-Plane Field Leaves Ising Superconductor Coherence Peaks Unsplit: a program that tests the result

```python
"""
Result under test: in a clean two-valley Ising superconductor an in-plane
field does not split the coherence peak; the quasiparticle edge is
    edge = Delta * beta / sqrt(beta^2 + b^2)   if beta^2 + b^2 >= b * Delta,
so its shift starts at second order in b.
Symbols (energies in meV):
  xi     band energy from the chemical potential, without spin splitting
  beta   half the Ising spin splitting, opposite in the two valleys
  b      Zeeman energy mu_B * B (g = 2);  field = its vector (x, y, z)
  Delta  singlet pair potential;  Delta0 = its zero-field value
  rho    sqrt(beta^2 + b^2)
The BdG matrices are built from h(k) and -conj(h(-k)), then diagonalized.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.signal import find_peaks

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
SINGLET = 1j * SY
PAIR = np.block([[np.zeros((2, 2)), SINGLET],
                 [SINGLET.conj().T, np.zeros((2, 2))]])


def normal_h(xi, valley, beta, field, rashba=0.0, phi=0.0):
    """Normal Hamiltonian near one valley; phi is the direction of k."""
    vec = np.array(field, dtype=float) + np.array(
        [rashba * np.sin(phi), -rashba * np.cos(phi), valley * beta])
    xi = np.atleast_1d(xi)
    return xi[:, None, None] * I2 + vec[0] * SX + vec[1] * SY + vec[2] * SZ


def bdg(xi, delta, beta, field, valley=1, rashba=0.0, phi=0.0):
    """Electron at valley + k paired with its partner at opposite momentum."""
    electron = normal_h(xi, valley, beta, field, rashba, phi)
    partner = normal_h(xi, -valley, beta, field, rashba, phi + np.pi)
    matrix = np.zeros((len(electron), 4, 4), dtype=complex)
    matrix[:, :2, :2] = electron
    matrix[:, 2:, 2:] = -partner.conj()
    return matrix + delta * PAIR


def circle_edge(side, delta, beta, field, valley=1, rashba=0.0, phi=0.0):
    """Lowest positive energy near the Fermi circle at xi = side * |g|."""
    centre = side * np.hypot(beta, rashba)

    def lowest(x):
        return np.linalg.eigvalsh(
            bdg(x, delta, beta, field, valley, rashba, phi))[0, 2]
    fit = minimize_scalar(lowest, bounds=(centre - delta, centre + delta),
                          method="bounded", options={"xatol": 1e-8})
    return fit.fun


def xi_quadrature(cutoff, panel):
    nodes, weights = np.polynomial.legendre.leggauss(8)
    ends = np.linspace(-cutoff, cutoff, int(round(2 * cutoff / panel)) + 1)
    half = 0.5 * np.diff(ends)
    mid = 0.5 * (ends[1:] + ends[:-1])
    return ((mid[:, None] + half[:, None] * nodes).ravel(),
            (half[:, None] * weights).ravel())


def inverse_coupling(delta, beta, b, grid):
    """Right side of the zero-temperature gap equation, from eigenvectors."""
    xi, weight = grid
    _, vectors = np.linalg.eigh(bdg(xi, delta, beta, (b, 0, 0)))
    positive = vectors[:, :, 2:]
    slope = np.sum(positive.conj() * (PAIR @ positive), axis=(1, 2)).real
    return 0.5 * np.sum(weight * slope) / (2 * delta)


def solve_gap(delta0, beta, b, grid):
    target = inverse_coupling(delta0, beta, 0.0, grid)
    return brentq(lambda d: inverse_coupling(d, beta, b, grid) - target,
                  0.3 * delta0, 1.5 * delta0, xtol=1e-10)


def dos_peaks(delta, beta, field, gamma):
    """Peaks of the Lorentz-broadened tunnelling density of states.

    They are read off a 0.004 meV energy grid, so the third decimal of a
    peak position in meV is not resolved.
    """
    xi = np.linspace(-14, 14, 8001)
    energy = np.arange(0.1, 1.9, 0.004)
    dos = np.zeros_like(energy)
    for valley in (1, -1):
        values, vectors = np.linalg.eigh(bdg(xi, delta, beta, field, valley))
        weight = np.sum(np.abs(vectors[:, :2, :]) ** 2, axis=1)
        for i, e in enumerate(energy):
            dos[i] += np.sum(weight * gamma / ((e - values) ** 2 + gamma ** 2))
    found, _ = find_peaks(dos, prominence=0.1 * dos.max())
    return energy[found]


def valley_mixed_levels(xi, delta, beta, b, mixing):
    """Positive levels when a scalar potential couples the two valleys."""
    def h(sign):
        return (xi * np.eye(4) + sign * beta * np.kron(SZ, SZ)
                + b * np.kron(I2, SX) + mixing * np.kron(SX, I2))
    pair = delta * np.kron(I2, SINGLET)
    matrix = np.block([[h(1), pair], [pair.conj().T, -h(-1).conj()]])
    return np.linalg.eigvalsh(matrix)[4:]


# Inputs: rough values in the regime of the gated surface of MoS2 flakes
delta0, beta, cutoff = 1.0, 6.0, 50.0
tesla, kelvin, gamma = 10.0, 0.3, 0.02
mu_b = const.value("Bohr magneton in eV/T") * 1e3
k_b = const.value("Boltzmann constant in eV/K") * 1e3
b = mu_b * tesla
rho = np.hypot(beta, b)
in_plane = (b, 0, 0)

# Spectrum formula against diagonalization, both valleys
rng = np.random.default_rng(4)
for _ in range(30):
    x, be, bb, de = rng.uniform(0.1, 3.0, 4)
    root = np.sqrt(x**2 * (be**2 + bb**2) + bb**2 * de**2)
    total = x**2 + be**2 + bb**2 + de**2
    formula = np.sqrt([total - 2 * root, total + 2 * root])
    for v in (1, -1):
        numeric = np.linalg.eigvalsh(bdg(x, de, be, (bb, 0, 0), v))[0, 2:]
        assert np.allclose(numeric, formula, atol=1e-7)

# Equal edges on all four Fermi circles, and quadratic onset
edge_fixed = delta0 * beta / rho
for v in (1, -1):
    for side in (1, -1):
        assert abs(circle_edge(side, delta0, beta, in_plane, v)
                   - edge_fixed) < 1e-9
small = [delta0 - circle_edge(-1, delta0, beta, (f, 0, 0))
         for f in (0.05, 0.10)]
onset_ratio = small[1] / small[0]
assert abs(onset_ratio - 4) < 0.01

# Weak locking: the other branch of the edge condition
wide = np.linspace(-4, 4, 8001)
weak = np.linalg.eigvalsh(bdg(wide, 1.0, 0.3, (0.5, 0, 0)))[:, 2].min()
assert abs(weak - np.sqrt(0.3**2 + 0.5**2)) < 1e-6
# At beta = Delta/2 the square-root edge holds for every field tried
for bb in (0.2, 0.5, 0.8, 1.5):
    got = np.linalg.eigvalsh(bdg(wide, 1.0, 0.5, (bb, 0, 0)))[:, 2].min()
    assert abs(got - 0.5 / np.hypot(0.5, bb)) < 1e-5

# First-order shift equals the field component along the spin-orbit vector
for _ in range(6):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    rash, phi = rng.uniform(0.5, 4), rng.uniform(0, 2 * np.pi)
    g_vec = np.array([rash * np.sin(phi), -rash * np.cos(phi), beta])
    for side in (-1, 1):
        up, down = [circle_edge(side, delta0, beta, s * 0.01 * direction,
                                1, rash, phi) for s in (1, -1)]
        expected = -side * direction @ g_vec / np.linalg.norm(g_vec)
        assert abs((up - down) / 0.02 - expected) < 1e-4

# Canted spins: singlet pairing inside and between the normal bands
_, states_k = np.linalg.eigh(normal_h(0.0, 1, beta, in_plane)[0])
_, states_mk = np.linalg.eigh(normal_h(0.0, -1, beta, in_plane)[0])
band_pair = np.abs(states_k.conj().T @ (delta0 * SINGLET) @ states_mk.conj())
assert np.allclose(np.diag(band_pair), delta0 * beta / rho)
assert np.allclose([band_pair[0, 1], band_pair[1, 0]], delta0 * b / rho)

# Self-consistent gap against the logarithmic law
far_grid = xi_quadrature(600.0, 0.5)
far_gap = solve_gap(1.0, 30.0, 10.0, far_grid)
far_rho = np.hypot(30.0, 10.0)
far_law = (1 / (2 * far_rho)) ** (10.0**2 / 30.0**2)
assert abs(far_gap * 30.0 / far_rho / far_law - 1) < 0.01
grid = xi_quadrature(cutoff, 0.5)
series = []
for field_t in (5.0, 10.0, 20.0):
    zeeman = mu_b * field_t
    r = np.hypot(beta, zeeman)
    gap = solve_gap(delta0, beta, zeeman, grid)
    edge = circle_edge(-1, gap, beta, (zeeman, 0, 0))
    law = delta0 * (delta0 / (2 * r)) ** (zeeman**2 / beta**2)
    # The law drops terms of relative order (Delta/beta)^2, a few percent
    assert abs((delta0 - edge) / (delta0 - law) - 1) < 0.10
    series.append((field_t, zeeman, gap, edge, law))
gap_sc, edge_sc, edge_law = series[1][2:]

# Without spin-orbit coupling the gap is unchanged by b < Delta0, and the
# superconducting and normal energies cross at b = Delta0 / sqrt(2)
inv_g = inverse_coupling(delta0, 0.0, 0.0, grid)
assert abs(inverse_coupling(delta0, 0.0, b, grid) - inv_g) < 1e-6


def ground_energy(delta, zeeman):
    levels = np.linalg.eigvalsh(bdg(grid[0], delta, 0.0, (zeeman, 0, 0)))
    return delta**2 * inv_g - 0.5 * np.sum(grid[1] * levels[:, 2:].sum(axis=1))


b_pauli = delta0 / np.sqrt(2)
assert abs(ground_energy(delta0, b_pauli) - ground_energy(0.0, b_pauli)) < 0.01

# The linear splitting that survives far above the coherence peak
at_zero = np.linalg.eigvalsh(bdg(0.0, gap_sc, beta, in_plane))[0, 2:]
near = np.linalg.eigvalsh(bdg(0.01, gap_sc, beta, in_plane))[0, 2:]
assert np.allclose(at_zero, [np.hypot(beta, gap_sc - b),
                             np.hypot(beta, gap_sc + b)])
assert near[0] < at_zero[0] and near[1] > at_zero[1]

# Coherence peaks in the density of states
peaks_plain = dos_peaks(delta0, 0.0, in_plane, gamma)
peaks_ising = dos_peaks(gap_sc, beta, in_plane, gamma)
peaks_out = dos_peaks(delta0, beta, (0, 0, b), gamma)
assert len(peaks_ising) == 1 and abs(peaks_ising[0] - edge_sc) < 0.025
for peaks in (peaks_plain, peaks_out):
    assert len(peaks) == 2
    assert np.allclose(peaks, [delta0 - b, delta0 + b], atol=0.025)

# Coupling the valleys restores a linear splitting where the band energies
# at K+k and -K+k are equal, as assumed here
mixing = 0.3
mixed_rho = np.hypot(beta, mixing)
levels = valley_mixed_levels(-mixed_rho, delta0, beta, 0.01, mixing)
assert abs((levels[1] - levels[0]) / 0.02 - mixing / mixed_rho) < 1e-4
levels = valley_mixed_levels(-beta, delta0, beta, b, 0.0)
assert abs(levels[1] - levels[0]) < 1e-9
levels = valley_mixed_levels(-mixed_rho, delta0, beta, b, mixing)
split_mixing = levels[1] - levels[0]

# Sizes of other neglected effects; for the tilt only the spin part, though
# the orbital effect of the normal field can be larger
rashba = 0.6
split_rashba = abs(
    circle_edge(-1, delta0, beta, in_plane, 1, rashba, np.pi / 2)
    - circle_edge(1, delta0, beta, in_plane, 1, rashba, np.pi / 2))
tilt = np.radians(1.0)
tilted = (b * np.cos(tilt), 0, b * np.sin(tilt))
split_tilt = abs(circle_edge(-1, delta0, beta, tilted)
                 - circle_edge(1, delta0, beta, tilted))
thermal = 4 * np.arccosh(np.sqrt(2)) * k_b * kelvin
z_rms_nm, mass_ratio = 0.2, 0.5
diamagnetic = ((const.e * tesla * z_rms_nm * 1e-9) ** 2
               / (2 * mass_ratio * const.m_e) / const.e * 1e3)
critical_t = delta0 * np.exp(np.euler_gamma) / (np.pi * k_b)

print(f"Zero-field pair potential Delta0: {delta0:.3f} meV")
print(f"Ising half-splitting beta: {beta:.3f} meV")
print(f"Pairing cutoff: {cutoff:.1f} meV")
print(f"Weak-coupling critical temperature: {critical_t:.2f} K")
print(f"In-plane field: {tesla:.1f} T")
print(f"Zeeman energy b: {b:.4f} meV")
print(f"Ordinary peak splitting 2b: {2*b:.4f} meV")
print(f"Ordinary paramagnetic limit: {b_pauli/mu_b:.2f} T")
print(f"Spin canting angle: {np.degrees(np.arctan2(b, beta)):.2f} degrees")
print(f"Intraband pairing: {band_pair[0,0]:.5f} meV")
print(f"Interband pairing: {band_pair[0,1]:.5f} meV")
print(f"Edge at fixed Delta0: {edge_fixed:.5f} meV")
print(f"Edge shift at fixed Delta0: {edge_fixed-delta0:.5f} meV")
print(f"Shift ratio when small b doubles: {onset_ratio:.4f}")
print(f"Self-consistent Delta: {gap_sc:.5f} meV")
print(f"Self-consistent edge: {edge_sc:.5f} meV")
print(f"Self-consistent edge shift: {edge_sc-delta0:.5f} meV")
print(f"Edge from logarithmic law: {edge_law:.5f} meV")
for field_t, zeeman, gap, edge, law in series:
    print(f"B={field_t:4.1f} T: 2b={2*zeeman:.4f}, edge={edge:.5f}, "
          f"shift={edge-delta0:.5f} meV")
print(f"Upper features at xi=0: {at_zero[0]:.4f}, {at_zero[1]:.4f} meV")
print(f"Their splitting: {at_zero[1]-at_zero[0]:.4f} meV")
print(f"Lorentz half-width in density of states: {gamma:.3f} meV")
print("Peaks, no spin-orbit (meV):", np.round(peaks_plain, 3))
print("Peak, Ising in-plane (meV):", np.round(peaks_ising, 3))
print("Peaks, Ising out-of-plane (meV):", np.round(peaks_out, 3))
print(f"Weak locking test edge (Delta=1, beta=0.3, b=0.5): {weak:.4f} meV")
print(f"Rashba energy {rashba:.2f} meV: edge spread {split_rashba:.4f} meV")
print(f"Field tilt 1 degree: spin part of split {split_tilt:.4f} meV")
print(f"Valley mixing {mixing:.2f} meV: split {split_mixing:.4f} meV")
print(f"Thermal width (FWHM) at {kelvin:.1f} K: {thermal:.4f} meV")
print(f"Assumed rms thickness: {z_rms_nm:.2f} nm")
print(f"Assumed mass: {mass_ratio:.2f} electron masses")
print(f"Diamagnetic energy: {diamagnetic:.6f} meV")
print("all good")
```

It prints:

```
Zero-field pair potential Delta0: 1.000 meV
Ising half-splitting beta: 6.000 meV
Pairing cutoff: 50.0 meV
Weak-coupling critical temperature: 6.58 K
In-plane field: 10.0 T
Zeeman energy b: 0.5788 meV
Ordinary peak splitting 2b: 1.1577 meV
Ordinary paramagnetic limit: 12.22 T
Spin canting angle: 5.51 degrees
Intraband pairing: 0.99538 meV
Interband pairing: 0.09603 meV
Edge at fixed Delta0: 0.99538 meV
Edge shift at fixed Delta0: -0.00462 meV
Shift ratio when small b doubles: 3.9994
Self-consistent Delta: 0.98204 meV
Self-consistent edge: 0.97750 meV
Self-consistent edge shift: -0.02250 meV
Edge from logarithmic law: 0.97710 meV
B= 5.0 T: 2b=0.5788, edge=0.99434, shift=-0.00566 meV
B=10.0 T: 2b=1.1577, edge=0.97750, shift=-0.02250 meV
B=20.0 T: 2b=2.3154, edge=0.91238, shift=-0.08762 meV
Upper features at xi=0: 6.0135, 6.1997 meV
Their splitting: 0.1862 meV
Lorentz half-width in density of states: 0.020 meV
Peaks, no spin-orbit (meV): [0.432 1.592]
Peak, Ising in-plane (meV): [0.988]
Peaks, Ising out-of-plane (meV): [0.432 1.592]
Weak locking test edge (Delta=1, beta=0.3, b=0.5): 0.5831 meV
Rashba energy 0.60 meV: edge spread 0.1147 meV
Field tilt 1 degree: spin part of split 0.0201 meV
Valley mixing 0.30 meV: split 0.0575 meV
Thermal width (FWHM) at 0.3 K: 0.0911 meV
Assumed rms thickness: 0.20 nm
Assumed mass: 0.50 electron masses
Diamagnetic energy: 0.000704 meV
all good
```
